# How Biaxial Strain Splits the Optical Phonon of Silicon: test program

```python
"""
Result under test: for strain e_xx = e_yy = e_par, e_zz = e_perp, the optical
phonon of a diamond crystal at the zone centre obeys, to first order in strain,
    w_doublet^2 - w_singlet^2 = (p - q) * (e_par - e_perp).
p, q, r : strain coefficients of the squared frequency, here in units of w0^2
w0      : unstrained frequency;  u : relative displacement of the sublattices
x       : share of w0^2 that comes from angular forces in the bond model
alpha   : Morse decay constant times bond length (bond length = 1)
The bond model has Morse bonds and an angle energy K*(cos(theta)+1/3)^2 per
pair of bonds (both atoms of the cell together). Energies are scaled so that
the curvature of the cell energy in u should be 1 without strain.
"""
import itertools
from functools import reduce
import numpy as np
from scipy.optimize import brentq

SIGNS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
BONDS = SIGNS / np.sqrt(3.0)
PAIRS = np.triu_indices(4, 1)
I3 = np.eye(3)


def cell_energy(deformation, u, x, alpha):
    stretch_k = 0.75 * (1 - x)
    angle_k = 27 * x / 256
    depth = stretch_k / (2 * alpha**2)
    b = BONDS @ deformation.T + u
    length = np.sqrt((b * b).sum(axis=1))
    cosines = (b @ b.T) / np.outer(length, length)
    morse = depth * (1 - np.exp(-alpha * (length - 1)))**2
    return morse.sum() + angle_k * ((cosines[PAIRS] + 1 / 3)**2).sum()


def force_gradient(strain, u, x, alpha):
    """Derivative of the energy in u, by complex steps."""
    t = 1e-20
    return np.array([cell_energy(I3 + strain, u + 1j * t * I3[i], x, alpha).imag / t
                     for i in range(3)])


def curvature(strain, u, x, alpha):
    """Second derivatives of the energy in u, by differences of the gradient."""
    h = 1e-3
    rows = []
    for axis in I3:
        g = [force_gradient(strain, u + n * h * axis, x, alpha) for n in (-2, -1, 1, 2)]
        rows.append((g[0] - 8 * g[1] + 8 * g[2] - g[3]) / (12 * h))
    matrix = np.array(rows)
    return (matrix + matrix.T) / 2


def relaxed_curvature(strain, x, alpha):
    u = np.zeros(3)
    for _ in range(8):
        u = u - np.linalg.solve(curvature(strain, u, x, alpha),
                                force_gradient(strain, u, x, alpha))
    assert np.abs(force_gradient(strain, u, x, alpha)).max() < 1e-12
    return curvature(strain, u, x, alpha), u


def strain_slope(pattern, x, alpha, step=1e-4):
    plus, _ = relaxed_curvature(step * pattern, x, alpha)
    minus, _ = relaxed_curvature(-step * pattern, x, alpha)
    return (plus - minus) / (2 * step)


# ---- symmetry: number of independent constants and Raman selection rule ----
bond_set = {tuple(s) for s in SIGNS}
site_group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        op = np.eye(3, dtype=int)[list(perm)] * np.array(signs)[:, None]
        if {tuple(v) for v in SIGNS @ op.T} == bond_set:
            site_group.append(op)
assert len(site_group) == 24
strained_group = [op for op in site_group if abs(op[2, 2]) == 1]
assert len(strained_group) == 8


def group_average(group, rank):
    return sum(reduce(np.kron, [op] * rank) for op in group) / len(group)


swap = np.zeros((9, 9))
for i in range(3):
    for j in range(3):
        swap[3 * i + j, 3 * j + i] = 1
pair_symmetric = (np.eye(9) + swap) / 2
projector = group_average(site_group, 4) @ np.kron(pair_symmetric, pair_symmetric)
n_constants = np.trace(projector)
assert abs(n_constants - 3) < 1e-10
rng = np.random.default_rng(7)
tensor = (projector @ rng.normal(size=81)).reshape(3, 3, 3, 3)
expected = np.zeros((3, 3, 3, 3))
for i in range(3):
    for j in range(3):
        if i == j:
            expected[i, i, i, i] = tensor[0, 0, 0, 0]
        else:
            expected[i, i, j, j] = tensor[0, 0, 1, 1]
            expected[i, j, i, j] = expected[i, j, j, i] = tensor[0, 1, 0, 1]
assert np.allclose(tensor, expected, atol=1e-12)

# Raman tensor indices: polarization in, polarization out, vibration direction
raman = (group_average(strained_group, 3) @ rng.normal(size=27)).reshape(3, 3, 3)
assert np.abs(raman[:2, :2, :2]).max() < 1e-12      # doublet dark along z
assert abs(raman[0, 1, 2]) > 1e-3                 # singlet allowed

# ---- bond model: p and q from uniaxial strain, against closed forms ----
UNIAXIAL = np.diag([1.0, 0.0, 0.0])
alpha = 3.8
table = []
for share in (0.0, 0.4, 0.7):
    for decay in (3.0, alpha):
        h0 = curvature(0 * I3, np.zeros(3), share, decay)
        assert np.allclose(h0, I3, atol=1e-7)
        slope = strain_slope(UNIAXIAL, share, decay)
        p_form = (1 - share) * (2 - decay) - 11 * share / 6
        q_form = -(1 - share) * decay - share / 12
        assert abs(slope[0, 0] - p_form) < 2e-5
        assert abs(slope[1, 1] - q_form) < 2e-5
        assert abs(slope[0, 0] - slope[1, 1] - (2 - 15 * share / 4)) < 2e-5
    table.append((share, slope[0, 0] - slope[1, 1]))

x = 0.4
slope = strain_slope(UNIAXIAL, x, alpha)
p, q = slope[0, 0], slope[1, 1]
half = strain_slope(UNIAXIAL, x, alpha, step=5e-5)
step_shift = (half[0, 0] - half[1, 1]) - (p - q)
assert abs(step_shift) < 1e-5
shear = np.zeros((3, 3))
shear[1, 2] = shear[2, 1] = 1.0
r = strain_slope(shear, x, alpha)[1, 2] / 2

# reduced mass: equations of motion of two equal atoms joined by the curvature
two_atoms = np.kron(np.array([[1, -1], [-1, 1]]), curvature(0 * I3, np.zeros(3), x, alpha))
assert np.allclose(np.linalg.eigvalsh(two_atoms), [0, 0, 0, 2, 2, 2], atol=1e-7)

# ---- general strain: error of the linear secular matrix must be quadratic ----
general = np.array([[0.9, 0.3, -0.5], [0.3, -0.6, 0.4], [-0.5, 0.4, 0.5]])
linear = 2 * r * general
for i in range(3):
    linear[i, i] = p * general[i, i] + q * (np.trace(general) - general[i, i])
errors = []
for size in (1e-3, 5e-4):
    direct, u_relaxed = relaxed_curvature(size * general, x, alpha)
    assert np.abs(u_relaxed).max() > 1e-5       # shear does shift sublattices
    errors.append(np.linalg.norm(direct - I3 - size * linear))
error_ratio = errors[0] / errors[1]
assert 3.5 < error_ratio < 4.5

# ---- biaxial strain: levels, directions and splitting ----
for par, perp in ((1, -0.77), (1, 0), (0, 1), (-1, 2)):
    strain = 1e-4 * np.diag([par, par, perp])
    direct, u_relaxed = relaxed_curvature(strain, x, alpha)
    assert np.abs(u_relaxed).max() < 1e-12
    assert np.abs(direct - np.diag(np.diag(direct))).max() < 1e-10
    assert abs(direct[0, 0] - direct[1, 1]) < 1e-10
    predicted = (p - q) * 1e-4 * (par - perp)
    assert abs((direct[0, 0] - direct[2, 2]) / predicted - 1) < 1e-2
direct, _ = relaxed_curvature(1e-3 * I3, x, alpha)
assert abs(direct[0, 0] - direct[2, 2]) < 1e-10


# ---- elasticity: free surface found by root search ----
def stress_times_volume(diagonal):
    t = 1e-20
    return np.array([cell_energy(I3 + np.diag(diagonal + 1j * t * I3[i]),
                                 np.zeros(3), x, alpha).imag / t for i in range(3)])


d = 1e-5
stiffness = (stress_times_volume(d * I3[0]) - stress_times_volume(-d * I3[0])) / (2 * d)
m11, m12 = stiffness[0], stiffness[1]
small = 1e-4
normal = brentq(lambda e: stress_times_volume(np.array([small, small, e]))[2],
                -5e-4, 5e-4, xtol=1e-15)
assert abs(normal / small / (-2 * m12 / m11) - 1) < 5e-3
in_plane = stress_times_volume(np.array([small, small, normal]))[0]
assert abs(in_plane / small / (m11 + m12 - 2 * m12**2 / m11) - 1) < 5e-3

# ---- worked example: rough silicon-like inputs ----
w0 = 520.0                     # cm^-1
c11, c12 = 166.0, 64.0         # GPa
e_par = 0.01
thickness, lattice = 15.0, 0.543   # nm
lo_drop, to_drop = 110.0, 60.0     # cm^-1, zone centre to zone edge along z
linewidth = 3.0                # cm^-1, full width near 300 K
thermal_slope, heating = -0.02, 20.0   # cm^-1 per K, K

e_perp = -2 * c12 / c11 * e_par
stress = (c11 + c12 - 2 * c12**2 / c11) * e_par
lam_s = p * e_perp + 2 * q * e_par
lam_d = p * e_par + q * (e_par + e_perp)
shift_s, shift_d = w0 * lam_s / 2, w0 * lam_d / 2
splitting = shift_d - shift_s
coefficient = w0 * (q - p * c12 / c11)
assert abs(coefficient * e_par - shift_s) < 1e-9
root_s, root_d = w0 * (np.sqrt(1 + lam_s) - 1), w0 * (np.sqrt(1 + lam_d) - 1)

full, _ = relaxed_curvature(np.diag([e_par, e_par, e_perp]), x, alpha)
full_s = w0 * (np.sqrt(full[2, 2]) - 1)
full_d = w0 * (np.sqrt(full[0, 0]) - 1)
confinement = np.sin(np.pi / thickness * lattice / 4)**2
heat_shift = thermal_slope * heating
p_error_effect = 0.05 * abs(p) / abs(p - q)

print(f"independent strain constants by symmetry: {n_constants:.0f}")
for share, difference in table:
    print(f"(p-q)/w0^2 at angular share x={share:.1f}: {difference:.4f}")
print(f"example model: x = {x:.1f}, alpha*r0 = {alpha:.1f}")
print(f"p/w0^2 = {p:.4f}")
print(f"q/w0^2 = {q:.4f}")
print(f"r/w0^2 = {r:.4f}")
print(f"(p-q)/w0^2 = {p - q:.4f}")
print(f"shift of (p-q)/w0^2 on halving strain step: {step_shift:.1e}")
print(f"linear-law error ratio on halving general strain: {error_ratio:.3f}")
print(f"C12/C11: bond model {m12 / m11:.3f}, silicon-like input {c12 / c11:.3f}")
print(f"input w0 = {w0:.0f} cm^-1; C11 = {c11:.0f} GPa; C12 = {c12:.0f} GPa")
print(f"in-plane strain = {100 * e_par:.3f} %")
print(f"perpendicular strain = {100 * e_perp:.3f} %")
print(f"strain difference = {100 * (e_par - e_perp):.3f} %")
print(f"in-plane stress = {stress:.3f} GPa")
print(f"singlet (w^2-w0^2)/w0^2 = {lam_s:.5f}")
print(f"doublet (w^2-w0^2)/w0^2 = {lam_d:.5f}")
print(f"squared-frequency splitting / w0^2 = {lam_d - lam_s:.5f}")
print(f"squared-frequency splitting = {(lam_d - lam_s) * w0**2:.0f} cm^-2")
print(f"singlet shift, linear = {shift_s:.3f} cm^-1")
print(f"doublet shift, linear = {shift_d:.3f} cm^-1")
print(f"splitting, linear = {splitting:.3f} cm^-1")
print(f"singlet shift per unit strain = {coefficient:.1f} cm^-1")
print(f"singlet shift per stress = {shift_s / stress:.3f} cm^-1/GPa")
print(f"singlet shift with square root kept = {root_s:.3f} cm^-1")
print(f"doublet shift with square root kept = {root_d:.3f} cm^-1")
print(f"singlet shift, full bond model = {full_s:.3f} cm^-1")
print(f"doublet shift, full bond model = {full_d:.3f} cm^-1")
print(f"splitting, full bond model = {full_d - full_s:.3f} cm^-1")
print(f"full minus linear splitting = {full_d - full_s - splitting:.3f} cm^-1")
print(f"input heating = {heating:.0f} K; slope = {thermal_slope:.2f} cm^-1/K")
print(f"heating shift = {heat_shift:.2f} cm^-1")
print(f"false strain from heating = {100 * heat_shift / coefficient:.3f} %")
print(f"input film thickness = {thickness:.0f} nm; lattice = {lattice:.3f} nm")
print(f"input branch drops: LO {lo_drop:.0f}, TO {to_drop:.0f} cm^-1")
print(f"confinement shift of singlet, overestimated by sine-squared LO branch = {-lo_drop * confinement:.3f} cm^-1")
print(f"confinement shift of doublet = {-to_drop * confinement:.3f} cm^-1")
print(f"singlet change if 10% of strain relaxes = {-0.1 * shift_s:.3f} cm^-1")
print(f"input linewidth = {linewidth:.1f} cm^-1")
print(f"splitting / linewidth = {splitting / linewidth:.2f}")
print(f"splitting error from 5% error in p = {100 * p_error_effect:.1f} %")
print("checks complete")
```

It prints:

```
independent strain constants by symmetry: 3
(p-q)/w0^2 at angular share x=0.0: 2.0000
(p-q)/w0^2 at angular share x=0.4: 0.5000
(p-q)/w0^2 at angular share x=0.7: -0.6250
example model: x = 0.4, alpha*r0 = 3.8
p/w0^2 = -1.8133
q/w0^2 = -2.3133
r/w0^2 = -0.7480
(p-q)/w0^2 = 0.5000
shift of (p-q)/w0^2 on halving strain step: -6.4e-08
linear-law error ratio on halving general strain: 3.994
C12/C11: bond model 0.250, silicon-like input 0.386
input w0 = 520 cm^-1; C11 = 166 GPa; C12 = 64 GPa
in-plane strain = 1.000 %
perpendicular strain = -0.771 %
strain difference = 1.771 %
in-plane stress = 1.807 GPa
singlet (w^2-w0^2)/w0^2 = -0.03228
doublet (w^2-w0^2)/w0^2 = -0.02343
squared-frequency splitting / w0^2 = 0.00886
squared-frequency splitting = 2395 cm^-2
singlet shift, linear = -8.394 cm^-1
doublet shift, linear = -6.092 cm^-1
splitting, linear = 2.302 cm^-1
singlet shift per unit strain = -839.4 cm^-1
singlet shift per stress = -4.646 cm^-1/GPa
singlet shift with square root kept = -8.463 cm^-1
doublet shift with square root kept = -6.128 cm^-1
singlet shift, full bond model = -8.328 cm^-1
doublet shift, full bond model = -6.202 cm^-1
splitting, full bond model = 2.126 cm^-1
full minus linear splitting = -0.176 cm^-1
input heating = 20 K; slope = -0.02 cm^-1/K
heating shift = -0.40 cm^-1
false strain from heating = 0.048 %
input film thickness = 15 nm; lattice = 0.543 nm
input branch drops: LO 110, TO 60 cm^-1
confinement shift of singlet, overestimated by sine-squared LO branch = -0.089 cm^-1
confinement shift of doublet = -0.048 cm^-1
singlet change if 10% of strain relaxes = 0.839 cm^-1
input linewidth = 3.0 cm^-1
splitting / linewidth = 0.77
splitting error from 5% error in p = 18.1 %
checks complete
```
